**Thermal pattern growth near the zero-expansion temperature of a glass-ceramic mask substrate**

**Premises and conventions**

An EUV mask substrate of glass-ceramic is modelled as a freely expanding body at uniform temperature T. Its pattern follows the substrate. Two marks of the pattern have the spacing L + r(T), where L is a fixed reference length and r is the excess length. The expansion coefficient refers to this fixed length, α = (1/L) dr/dT, and is linear over the temperatures used:

α(T) = s(T − Tz).

Here Tz is the zero-expansion temperature and s ≠ 0 is the slope. Growth counts as positive and shrinkage as negative.

**Statement**

(1) Heating from T₁ to T₂ changes the spacing by

ΔL = (sL/2)[(T₂ − Tz)² − (T₁ − Tz)²] = sL(T₂ − T₁)[(T₁ + T₂)/2 − Tz].

For T₁ ≠ T₂ it vanishes exactly when Tz is the midpoint of T₁ and T₂.

(2) Let r₋, r₀ and r₊ be the excess lengths at T₀ − h, T₀ and T₀ + h, with h > 0. With C = r₋ − 2r₀ + r₊ and D = r₊ − r₋, the two parameters are

s = C/(Lh²), Tz = T₀ − hD/(2C).

(3) If the three readings have independent errors of standard deviation σ, while L and the temperatures are free of error, then to first order in the reading errors

σ(s) = √6 σ/(Lh²),

σ(Tz) = [σ/(√2 |s| L h)] √[1 + 12(T₀ − Tz)²/h²].

(4) A growth ΔL predicted from the same readings has the standard deviation

σ(ΔL) = [σ|T₂ − T₁|/(√2 h)] √[1 + 3(T₁ + T₂ − 2T₀)²/h²].

**Problem**

The following readings are made up for this exercise and rounded as data are. The reference length is L = 100 mm.

- At 290 K: r₋ = 50.7 nm
- At 300 K: r₀ = 31.3 nm
- At 310 K: r₊ = 36.3 nm

Each reading has a standard deviation σ = 0.2 nm, which includes rounding; the errors are taken as independent.

(a) Find s and Tz with their standard deviations.
(b) Predict the pattern growth when the mask warms from 296 K to 306 K.
(c) Find the starting temperature from which warming to 306 K leaves no net growth.

**Solution**

(a) The temperature step is h = 10 K. The readings give C = 24.4 nm and D = -14.4 nm. Hence

s = 2.44 × 10⁻⁹ K⁻², with σ(s) = 4.9 × 10⁻¹¹ K⁻²,

Tz = 302.95 K, with σ(Tz) = 0.08 K.

The slope is positive, so the spacing is smallest at Tz.

(b) The growth is ΔL = -4.76 nm, with σ(ΔL) = 0.15 nm. The pattern shrinks, because the midpoint of the heating interval, 301 K, lies below Tz while s is positive.

(c) Zero net growth requires T₁ = 2Tz − T₂ = 299.90 K. With T₂ free of error, the standard deviation of this temperature is 2σ(Tz) = 0.17 K.

**Proof of the growth law**

By the definition of α, dr = Ls(T − Tz) dT. Integration from T₁ to T₂ gives the first form of (1). The difference of squares factors as

(T₂ − Tz)² − (T₁ − Tz)² = (T₂ − T₁)(T₁ + T₂ − 2Tz),

which gives the second form. Since s, L and T₂ − T₁ are nonzero, ΔL vanishes if and only if Tz = (T₁ + T₂)/2.

**Proof of the inversion**

Apply (1) to the two neighbouring temperature intervals:

r₊ − r₀ = sLh(T₀ + h/2 − Tz),

r₀ − r₋ = sLh(T₀ − h/2 − Tz).

Subtracting the second line from the first gives C = sLh². Adding them gives D = 2sLh(T₀ − Tz). The first result yields s. Dividing the second by the first gives D/C = 2(T₀ − Tz)/h, which yields Tz.

The coefficients of the readings in C sum to zero, and so do those in D. A constant offset common to all three length readings therefore changes neither s nor Tz.

**Proof of the error formulas**

The readings (r₋, r₀, r₊) enter C with the coefficients (1, −2, 1) and D with (−1, 0, 1). Independent errors of equal variance σ² therefore give

var C = 6σ², var D = 2σ², cov(C, D) = (−1 + 0 + 1)σ² = 0.

Division of the standard deviation of C by Lh² gives σ(s). For Tz, the first-order change is

δTz = −[h/(2C)] δD + [hD/(2C²)] δC.

Because C and D are uncorrelated, the variances of the two terms add:

var Tz = [h²σ²/(2C²)](1 + 3D²/C²).

Inserting C = sLh² and D/C = 2(T₀ − Tz)/h gives σ(Tz) in (3).

The inferred s and Tz share the error of C. Their first-order covariance is

cov(s, Tz) = 3Dσ²/(LhC²),

which differs from zero when D ≠ 0. The error of a predicted growth is therefore found from C and D directly. With t₁ = T₁ − T₀ and t₂ = T₂ − T₀, insertion of sL = C/h² and sL(T₀ − Tz) = D/(2h) into (1) gives

ΔL = D(t₂ − t₁)/(2h) + C(t₂² − t₁²)/(2h²).

This is linear in the readings. Its variance is

var ΔL = [σ²(t₂ − t₁)²/(2h²)][1 + 3(t₁ + t₂)²/h²],

and its square root is (4).

**Consequences**

*Choice of temperatures.* At fixed s, L, h and σ, σ(Tz) is smallest for T₀ = Tz. In the exercise the distance between T₀ and Tz raises it by the factor 1.43. With T₀ = Tz, doubling h halves σ(Tz) and divides σ(s) by four, provided α remains linear over the wider interval.

*Thermometer offset.* If every temperature reading is too high by δ, then T₀ is too high by δ while h, C and D are unchanged. The inferred Tz is too high by δ, and s is unaffected. A growth predicted for temperatures read on the same thermometer is also unaffected, because it depends on temperature differences.

*Error of the temperature step.* If T₀ is correct but the indicated step is (1 + ε)h, the inferred slope is multiplied by 1/(1 + ε)² and the inferred distance T₀ − Tz by 1 + ε.

*Zero net growth is not zero growth throughout.* When Tz is the midpoint, integration from T₁ to Tz gives the intermediate change

ΔL(T₁ → Tz) = −sL(T₂ − T₁)²/8.

The second half of the heating reverses it. For the interval found in (c), this intermediate change is -1.13 nm.